# Why a stiff square membrane can keep an accidental degeneracy

**Q.** On an ideal square membrane the modes (1,7), (7,1) and (5,5) have one frequency. Is that the symmetry of the square at work?

**A.** No, not even for the pair (1,7) and (7,1). Take a flat film of side $L$ with uniform, isotropic tension $T$ (force per length) and mass per area $\rho h$, moving slightly and without damping in vacuum. If bending is ignored, a deflection $w(x,y)\cos\omega t$ obeys

$$-T\nabla^2 w=\rho h\,\omega^2 w,\qquad w=0\ \text{on the edges}.$$

The solutions are $w=\sin(m\pi x/L)\sin(n\pi y/L)$. Each pair of derivatives returns the function with a factor, so $-\nabla^2w=k^2w$ with

$$k^2=\frac{\pi^2}{L^2}(m^2+n^2),\qquad \rho h\,\omega^2=Tk^2 .$$

The three modes agree because $1+49=49+1=25+25=50$. Enumeration shows that 50 is the smallest sum of two positive squares with two different unordered pairs.

Now consider what the square's symmetry demands. Measure position from the centre, $x=L/2+\xi$. For odd $m$, $\sin(m\pi/2+m\pi\xi/L)=\pm\cos(m\pi\xi/L)$, which is even in $\xi$. All three modes are thus even under both mirrors $x\to L-x$ and $y\to L-y$. These mirrors and the exchange $x\leftrightarrow y$ generate all symmetry operations of the square. Under exchange, (1,7)+(7,1) and (5,5) are even, while (1,7)−(7,1) is odd. Each function goes into plus or minus itself, so no operation turns one into another, and symmetry forces no two of them to agree.

The pair (1,2), (2,1) is different. The mirror $x\to L-x$ reverses one member and leaves the other alone, while exchange turns one into the other. That degeneracy is forced.

**Q.** My film also resists bending. Which equation and which edge conditions replace yours?

**A.** For an isotropic thin film with bending stiffness $D$ and Poisson ratio $\nu$, the elastic energy is

$$U=\tfrac12\!\int\!\Big[T|\nabla w|^2+D(\nabla^2w)^2-2D(1-\nu)(w_{xx}w_{yy}-w_{xy}^2)\Big]dx\,dy ,$$

where subscripts denote derivatives. Vary $w$ by $\delta w$, with $\delta w=0$ on the edges because the deflection is held there. Integration by parts gives $-T\int\nabla^2w\,\delta w$ from tension. The second term gives

$$D\!\int\!\nabla^2w\,\nabla^2\delta w=D\!\int\!\nabla^4w\,\delta w+D\oint\nabla^2w\,\partial_n\delta w ,$$

with $n$ the outward normal. The variation of the bracket in the third term is a pure divergence:

$$\delta(w_{xx}w_{yy}-w_{xy}^2)=\partial_x(w_{yy}\delta w_x-w_{xy}\delta w_y)+\partial_y(w_{xx}\delta w_y-w_{xy}\delta w_x).$$

When the right side is expanded, the third derivatives of $w$ cancel in pairs. This term therefore acts at the edge alone. On a straight edge the derivative of $\delta w$ along the edge vanishes, which leaves $w_{tt}\,\partial_n\delta w$, with $t$ the direction along the edge. Since $\nabla^2w=w_{nn}+w_{tt}$ there, the whole edge contribution is

$$D\oint\big[\nabla^2w-(1-\nu)w_{tt}\big]\partial_n\delta w=D\oint(w_{nn}+\nu w_{tt})\,\partial_n\delta w .$$

Balancing the interior terms against inertia gives

$$D\nabla^4w-T\nabla^2w=\rho h\,\omega^2w .$$

A simply supported edge is free to rotate, so $\partial_n\delta w$ is arbitrary and the bending moment must vanish: $w_{nn}+\nu w_{tt}=0$. A clamped edge has $\partial_nw=0$ instead.

**Q.** Does the degeneracy survive on simply supported edges?

**A.** Yes. Along a straight edge $w=0$ at every point, so $w_{tt}=0$. Zero moment then requires $w_{nn}=0$, whatever $\nu$ is. The membrane sines meet this condition, since their second normal derivative is proportional to $w$ itself. They also satisfy $\nabla^4w=(-k^2)^2w=k^4w$, so

$$\rho h\,\omega^2=Tk^2+Dk^4 .$$

The sine products form a complete set, so no modes are missing. With these edges the plate operator $\nabla^4$ is the square of the membrane operator $-\nabla^2$, including its boundary condition. The frequency is a function of $k^2$ alone, and equal $k^2$ means equal frequency. For $T\ge0$ the function rises steadily, so bending creates no new coincidences either. At $T=0$ the film is a pure plate with $\omega\propto k^2$, and the triplet is still degenerate.

A numerical test minimized the energy over polynomials on which only $w=0$ was imposed, so the moment condition had to emerge by itself. For $\sqrt{D/T}/L=0.01$ and $0.1$, each with $\nu=0$ and $0.3$, the three levels agreed with the formula to a relative error of $1.8\times10^{-13}$ or better.

**Q.** Where did isotropy enter? The sines look as if they would work for a crystal too.

**A.** They do, if the film is cubic with its axes along the edges. Its bending energy is

$$\tfrac12\!\int\![D_{11}(w_{xx}^2+w_{yy}^2)+2D_{12}w_{xx}w_{yy}+4D_{66}w_{xy}^2]\,dx\,dy .$$

The edge moment is $D_{11}w_{nn}+D_{12}w_{tt}$, which again vanishes for sines. In the interior, the $D_{12}$ term contributes $2D_{12}w_{xxyy}$ and the $D_{66}$ term $4D_{66}w_{xxyy}$. Hence

$$\rho h\,\omega^2=Tk^2+D_{11}(k_x^4+k_y^4)+2(D_{12}+2D_{66})k_x^2k_y^2 .$$

In units of $(\pi/L)^4$, the bending terms are

- (1,7) and (7,1): $2402\,D_{11}+98\,(D_{12}+2D_{66})$;
- (5,5): $1250\,D_{11}+1250\,(D_{12}+2D_{66})$.

The second minus the first is $1152\,(D_{12}+2D_{66}-D_{11})$. An isotropic film has $D_{11}=D$, $D_{12}=\nu D$ and $D_{66}=(1-\nu)D/2$, so the bracket is zero. Otherwise (5,5) leaves the pair, which remains degenerate because the formula is unchanged when $k_x$ and $k_y$ are exchanged.

In a test with $D_{11}=4\times10^{-4}\,TL^2$ and $\nu=0.3$, $D_{66}$ was raised by 20%. The levels $\rho h\,\omega^2L^2/T$ became 591.424 twice and 597.708.

The tension must be isotropic as well. Unequal tensions replace $Tk^2$ by $T_xk_x^2+T_yk_y^2$, and since $n^2=1,25,49$ for the three modes, all three separate. With the isotropic stiffness restored and $T_y$ raised by 1%, the levels in the test were 590.988, 593.357 and 595.725.

**Q.** Put numbers on this for a metal film.

**A.** Tungsten suits the question, being a cubic crystal that is elastically almost isotropic. Take as model inputs the rough, rounded constants $C_{11}=520$, $C_{12}=200$, $C_{44}=160$ GPa, and set the density to 19300 kg/m³. The film is 100 nm thick and 100 µm wide, under a tensile stress of 500 MPa, with cube axes along its edges and normal.

The faces are free, so $\sigma_{zz}=0$ and $\varepsilon_{zz}=-(C_{12}/C_{11})(\varepsilon_{xx}+\varepsilon_{yy})$. Substitution into $\sigma_{xx}$ gives the reduced constants

$$Q_{11}=C_{11}-\frac{C_{12}^2}{C_{11}}=520-76.9=443.1\ \text{GPa},\qquad Q_{12}=200-76.9=123.1\ \text{GPa}.$$

Bending strain is proportional to height $z$ above the midplane, and $\int z^2dz=h^3/12$. The stiffnesses are thus $Q_{11}$, $Q_{12}$ and $C_{44}$ times $h^3/12$. Isotropy requires $Q_{12}+2C_{44}=Q_{11}$, and indeed $123.1+320=443.1$. With these rounded constants the ratio $2C_{44}/(C_{11}-C_{12})$ is 1.00. Then

$$D=\frac{443.1\times10^9\times10^{-21}}{12}=3.69\times10^{-11}\ \text{N m},\qquad T=50\ \text{N/m},$$

$$\lambda\equiv\sqrt{D/T}=859\ \text{nm},\qquad k=\frac{\pi\sqrt{50}}{L}=0.222\ \mu\text{m}^{-1}.$$

The ratio of bending to tension terms is $Dk^2/T=(\lambda k)^2=0.0364$. Without bending the triplet lies at 5.691 MHz. Bending multiplies this by $\sqrt{1.0364}=1.018$, giving 5.793 MHz. The modes move up together by 103 kHz, with no splitting in this model.

**Q.** My film is clamped to its frame. Does a 103 kHz bending shift now become a comparable splitting?

**A.** It does not, because a clamped edge mostly acts like a membrane edge displaced inward by the same distance for every mode. To see this, factor the equation of motion:

$$D(\nabla^2+k^2)(\nabla^2-\kappa^2)w=0 .$$

Comparing coefficients gives $\kappa^2-k^2=T/D=1/\lambda^2$ and $\rho h\,\omega^2=Dk^2\kappa^2=Tk^2+Dk^4$. The relation between $\omega$ and $k$ is unchanged; the edges alter the allowed $k$.

Near the edge $x=0$, a wave with wavenumber $k_y$ along the edge has the profile

$$X(x)=A\sin[k_x(x-\delta_x)]+Be^{-\kappa_xx},\qquad k_x^2+k_y^2=k^2 .$$

The second factor of the equation requires $\kappa_x^2-k_y^2=\kappa^2$, so $\kappa_x^2=1/\lambda^2+k^2+k_y^2$. Zero deflection gives $B=A\sin k_x\delta_x$. Zero slope gives $Ak_x\cos k_x\delta_x=\kappa_xB$. Eliminating $B$,

$$\tan k_x\delta_x=\frac{k_x}{\kappa_x}.$$

The opposite edge is its mirror image, so $k_x(L-2\delta_x)=m\pi$, and likewise for $y$.

For $\lambda k\ll1$ and $\lambda\ll L$, first set $\kappa_x\approx1/\lambda$, so that $\delta_x\approx\lambda$ in every mode. The film then behaves as a square of side $L-2\lambda$, and $k^2=50\pi^2/(L-2\lambda)^2$ for all three. Tension confines the extra bending caused by clamping to a layer whose width, at this order, does not depend on the wavelength along the edge.

**Q.** What splits them at the next order?

**A.** The small dependence of $\delta_x$ on the mode. Expanding the square root and using $\arctan u\approx u-u^3/3$,

$$\frac1{\kappa_x}\approx\lambda-\frac{\lambda^3}{2}(k^2+k_y^2),\qquad \delta_x\approx\lambda-\lambda^3\left[\frac{k^2+k_y^2}{2}+\frac{k_x^2}{3}\right].$$

From $k_x^2=m^2\pi^2/(L-2\delta_x)^2$, a small change of $\delta_x$ changes $k_x^2$ by $4k_x^2/L$ times that change, at leading order in $\lambda/L$. Adding the $x$ and $y$ parts, the correction to the common value of $k^2$ is

$$-\frac{4\lambda^3}{L}\left[\frac{k_x^2(k^2+k_y^2)+k_y^2(k^2+k_x^2)}{2}+\frac{k_x^4+k_y^4}{3}\right].$$

The first fraction equals $k^4/2+k_x^2k_y^2$. The second equals $(k^4-2k_x^2k_y^2)/3$. Their sum gives

$$\Delta(k^2)=-\frac{4\lambda^3}{L}\left[\frac{5k^4}{6}+\frac{k_x^2k_y^2}{3}\right].$$

The first part is common. The second contains $k_x^2k_y^2=(\pi/L)^4m^2n^2$, with $m^2n^2=625$ for (5,5) and 49 for the pair. So (5,5) lies lower, and the gap in $k^2$ is

$$\frac{4\lambda^3}{3L}\frac{\pi^4}{L^4}(625-49)=\frac{768\,\pi^4\lambda^3}{L^5}.$$

At this order the gap in $\rho h\,\omega^2/T=k^2+\lambda^2k^4$ is the same, since the second term multiplies it by $1+2\lambda^2k^2$.

This law was tested against energy minimization with zero slope imposed. The ratio of the computed gap to the law was 1.016, 1.014 and 1.008 at $\lambda/L=0.01$, 0.005 and 0.0025, and extrapolated to 0.9996 at zero. For the full correction $\Delta(k^2)$ the corresponding ratios were 1.141, 1.060 and 1.028, with limit 0.9999.

**Q.** And for the tungsten film?

**A.** Here $\lambda/L=0.008593$, so the gap is $768\times97.4\times(0.008593)^3=0.0475$ in units of $1/L^2$. The supported level is $50\pi^2\times1.03644=511.5$ in the same units. Frequency goes as the square root of the level, so

$$\Delta f\approx5.793\ \text{MHz}\times\frac{0.0475}{2\times511.5}\approx269\ \text{Hz}.$$

The direct clamped calculation also gives 269 Hz. That close agreement is partly a cancellation: at nearby $\lambda/L=0.01$ the level gap exceeds the law by 1.6%, so the law alone is too low, while using the supported frequency instead of the clamped one raises the conversion from level to frequency, which goes as $1/f$, by about 1.8%.

The clamped modes lie near 5.895 MHz, 102 kHz above the supported ones. Replacing $L$ by $L-2\lambda$ predicts 5.898 MHz, about 3 kHz too high, and the common $\lambda^3$ term accounts for most of that excess. Clamping thus shifts the triplet almost 400 times more than it splits it.

**Q.** You said symmetry allows all three to split. Do (1,7) and (7,1) part as well?

**A.** Yes, by a smaller amount that comes from the corners. The product $X(x)Y(y)$ satisfies both conditions on every edge. It contains a term $e^{-\kappa_xx-\kappa_yy}$, for which $\nabla^2$ gives $\kappa_x^2+\kappa_y^2\approx2/\lambda^2$ instead of the required $\kappa^2\approx1/\lambda^2$. The product therefore fails where two edge layers overlap, in a corner region of area about $\lambda^2$.

Near a corner the membrane shape is $w\approx cxy$, with $c=w_{xy}$ there. Slopes in the region are about $c\lambda$, so the energy involved is about $T(c\lambda)^2\lambda^2=Tc^2\lambda^4$. This estimate gives the power of $\lambda$, not the coefficient.

The sum (1,7)+(7,1) has $c\propto7+7$ at the corner, and the difference has $c\propto7-7=0$. So the corners shift the sum at order $\lambda^4$ but not the difference, while the edges alone shift both equally. Halving $\lambda/L$ from 0.01 to 0.005 reduced the computed splitting with a power 4.04; the test required a power above 3.5. In the tungsten film the sum lies 2.5 Hz above the difference. This holds for perfectly equal tensions: an imbalance of one part in a million would by itself separate (1,7) from (7,1) by about as much, so in a real film the sum and difference are easily mixed.

**Q.** Would I see the 269 Hz in a real film?

**A.** First, for clearly separate peaks the linewidth $f/Q$ should be smaller than the splitting, which calls for a quality factor above about $5.895\times10^6/269\approx2.2\times10^4$. This is a guide, not a sharp limit: two equal peaks whose powers add begin to show separate maxima at 0.58 of this value. If their amplitudes add instead, the threshold is 0.49 or 1.0 of it, depending on their relative sign. Then the film must be very uniform. Stress in deposited tungsten depends strongly on how the film is grown and can be tensile or compressive; 500 MPa is a plausible magnitude, not a typical constant. Real frames clamp the film, which breaks the assumption of free rotation and moves the frequency by the 102 kHz found above. With supported edges and everything else held fixed, small imperfections give these total spreads of the triplet:

- $T_y$ raised by 1%: 26.8 kHz;
- side along $x$ lengthened by 0.1%: 5.75 kHz;
- $C_{44}$ raised by 1%: 339 Hz.

The first spread is linear in the imbalance when this is small, so unequal tension matches the clamping effect at about 0.01%. The third shows that the ratio 1.00 from rounded constants cannot settle whether a real crystal's anisotropy splits the modes by less than clamping does. On a clamped film these effects combine with the clamping gap and can partly cancel it: raising $C_{44}$ by 1% lifts (5,5) just past the other two and leaves a total spread of only 76 Hz.

Other effects mainly move the modes together. If a uniformly heated film expands more than its frame by roughly $2\times10^{-6}$ per kelvin, heating by 1 K changes the stress by $-(Q_{11}+Q_{12})\times2\times10^{-6}\approx-1.1$ MPa, lowering the frequency by about 0.1%. In air, the wave on the film travels at 164 m/s, well below the speed of sound. Each face then carries along a layer of air roughly $1/k$ thick, and the added mass lowers the frequency by 0.3 to 0.4%. The edges can make this loading slightly mode-dependent, and a variation of only 2% of this shift between modes would already exceed the clamping splitting. Damping by the air is the greater obstacle. For friction alone, at this frequency the viscous layer on each face is about $\delta_a=0.9$ µm thick, and the simplest estimate of the quality factor is $\rho h/(\rho_{\rm air}\delta_a)\approx2\times10^3$. That is optimistic, because it ignores the compressibility of the air and the thickness of the layer compared with $1/k$; together they lower the limit to about $10^3$. Sound radiated by the film adds to this damping. The linewidth is then at least a few kHz, so the splitting has to be sought in vacuum.

Amplitude matters too. A sine mode of amplitude $a$ between fixed edges has mean stretching strains that sum to $k^2a^2/8$, and hence a mean added stress $\tfrac12(Q_{11}+Q_{12})k^2a^2/8$. At 10 nm this is 0.17 MPa, or $3.5\times10^{-4}$ of the film stress. Half that fraction of 5.8 MHz is about 1 kHz, already more than the clamping splitting. This is only an order of magnitude, because the added stress varies over the film and through each cycle. The shift also depends on the shape of the mode. Take sine shapes with the edges held in the plane, each vibrating alone with the mean square deflection of a single sine product of amplitude 10 nm. The shift is then about 1.0 kHz for (5,5), 1.3 kHz for the sum or difference of (1,7) and (7,1), and 1.6 kHz for (1,7) or (7,1) by itself. The sum and difference then peak at 13 to 14 nm; at a peak deflection of 10 nm their shift is only 0.6 to 0.7 kHz, below that of (5,5). Only the differences between these shifts change the splitting, and here they are as large as the clamping splitting itself. The estimate scales as $a^2$, so an amplitude near 1 nm brings it down to about 10 Hz. Friction inside the metal and losses to the frame are not modelled here, so vacuum and a small amplitude do not by themselves guarantee the required quality factor.

## Computed results

```
smallest doubly represented sum of squares: 50
supported edges, worst relative error of levels: 1.8e-13
test with shear stiffness +20%, lam=0.02, levels: [591.4239 591.4239 597.7079]
test with y tension +1%, lam=0.02, levels: [590.988  593.3567 595.7254]
clamped: lam/L values: (0.01, 0.005, 0.0025)
clamped: (5,5) split / edge law: [1.016  1.0135 1.008 ]
  extrapolated to lam=0: 0.9996
clamped: common cubic term / edge law: [1.1411 1.0603 1.0276]
  extrapolated to lam=0: 0.9999
clamped: power of lam in corner splitting: 4.04
--- tungsten film, rough material values ---
C11, C12, C44: 520, 200, 160 GPa
Zener ratio 2 C44/(C11-C12): 1.00
density: 19300 kg/m^3
thickness: 100 nm;  side: 100 um
tensile stress: 500 MPa;  tension: 50.0 N/m
reduced stiffness Q11, Q12: 443.1, 123.1 GPa
bending stiffness D: 3.692e-11 N m
bending length sqrt(D/T): 859.3 nm;  over side: 0.00859
wavenumber k: 0.2221 1/um
bending share D k^2/T: 0.03644
frequency without bending: 5.6906 MHz
frequency with bending, supported: 5.7934 MHz
common shift by bending: 102.76 kHz
clamped, (5,5)-like: 5.894876 MHz
clamped, (1,7)+(7,1): 5.895147 MHz
clamped, (1,7)-(7,1): 5.895145 MHz
clamped estimate with side L-2*lam: 5.898369 MHz
common shift by clamping: 101.74 kHz
clamped split, (1,7)-(7,1) above (5,5): 268.6 Hz
  leading edge law: 268.9 Hz
clamped split, sum minus difference mode: 2.50 Hz
--- neglected effects: total spread of the three modes ---
C44 raised by 1%: 338.9 Hz
y tension raised by 1%: 26.77 kHz
x side longer by 0.1%: 5.75 kHz
--- neglected effects: mainly common shifts ---
rotary inertia, relative frequency drop: 2.1e-05
transverse shear, relative drop of bending term: 1.4e-04
phase speed on film: 164 m/s
air of 1.2 kg/m^3, rough relative drop: 2.8e-03
expansion mismatch, rough: 2e-06 1/K
stress change on heating by 1 K: -1.13 MPa
mean stretching stress at 10 nm amplitude: 0.17 MPa
```
